# Finding Magnetic Modes by Projection: MnF2 and the Kagome Lattice: a program that tests the result

```python
"""Bertaut representation analysis by projection operators.
Result under test: amplitudes psi_j of m_j(R) = psi_j exp(2 pi i k.R) carry
  Gamma(g) = P(g) (x) det(R) R,  P_ij = exp(-2 pi i k.a), W tau_j + t = tau_i + a,
which splits into irreps D with multiplicity sum_g chi_D* chi_Gamma / |G_k|, and
  (d/|G_k|) sum_g D_mn(g)* Gamma(g) projects out the basis modes.
W, t: fractional rotation and translation; R: Cartesian rotation; tau: sites;
k: propagation vector in reciprocal-lattice units; G_k: little group.
Independent check: an energy built from interatomic vectors alone must be
block diagonal in the modes and have the predicted degeneracies.
Lengths are in units of the lattice constant a, energies in a model unit."""
from itertools import product
import numpy as np
from scipy.linalg import schur, block_diag

rng = np.random.default_rng(7)
TAU = 2j * np.pi
DECAY = 3.0            # inverse range of the pair interaction, 1/a
CELLS = np.array(list(product(range(-16, 17), repeat=3)))
NEAR = np.array(list(product(range(-2, 3), repeat=3)))
ONE = np.eye(3)
MZ = np.diag([1.0, 1.0, -1.0])


def rot_z(n):
    c, s = np.cos(2 * np.pi / n), np.sin(2 * np.pi / n)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])


def two_fold(degrees):
    """Two-fold rotation about an in-plane axis at this angle from x."""
    c, s = np.cos(2 * np.radians(degrees)), np.sin(2 * np.radians(degrees))
    return np.array([[c, s, 0], [s, -c, 0], [0, 0, -1]])


C2X = two_fold(0)


def locate(sites, pos):
    for i, s in enumerate(sites):
        cell = np.rint(pos - s)
        if np.abs(pos - s - cell).max() < 1e-6:
            return i, cell
    return None


def space_group(lat, species):
    metric = lat @ lat.T
    cand = np.array(list(product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
    moved = np.swapaxes(cand, 1, 2) @ metric @ cand
    ops = []
    for W in cand[np.abs(moved - metric).max(axis=(1, 2)) < 1e-9]:
        for target in species[0]:
            t = np.mod(np.round(target - W @ species[0][0], 9), 1)
            if all(locate(s, W @ x + t) is not None for s in species for x in s):
                ops.append((W, t))
    return ops


def find_irreps(ops, k, axis):
    """All irreps of the little group from its twisted regular representation."""
    n = len(ops)
    index = {tuple(W.ravel()): i for i, (W, _) in enumerate(ops)}
    left = np.zeros((n, n, n), complex)
    prod = np.zeros((n, n), int)
    factor = np.zeros((n, n), complex)
    for h, (W1, t1) in enumerate(ops):
        for g, (W2, t2) in enumerate(ops):
            p = index[tuple((W1 @ W2).ravel())]
            shift = W1 @ t2 + t1 - ops[p][1]
            prod[h, g], factor[h, g] = p, np.exp(-TAU * (k @ shift))
            left[h, p, g] = factor[h, g]
    X = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    X = X + X.conj().T
    e, V = np.linalg.eigh(sum(L @ X @ L.conj().T for L in left))
    found, chars = [], []
    for B in np.split(V, np.flatnonzero(np.diff(e) > 1e-6) + 1, axis=1):
        D = B.conj().T @ left @ B
        chi = np.trace(D, axis1=1, axis2=2)
        if any(abs(chi.conj() @ old) > 0.5 * n for old in chars):
            continue
        T, Z = schur(D[axis], output="complex")
        Z = Z[:, np.argsort(-T.diagonal().real)]
        D = Z.conj().T @ D @ Z
        pair = np.einsum("hab,gbc->hgac", D, D)
        assert np.allclose(pair, factor[:, :, None, None] * D[prod], atol=1e-8)
        assert abs((chi.conj() @ chi).real - n) < 1e-8
        found.append(D)
        chars.append(chi)
    assert sum(D.shape[1] ** 2 for D in found) == n
    return found


def project_modes(D, gamma):
    """Orthonormal modes, indexed [row of irrep, copy, component]."""
    n, d, dim = len(D), D.shape[1], gamma.shape[1]

    def projector(m, l):
        return d / n * np.einsum("g,gij->ij", D[:, m, l].conj(), gamma)

    basis = []
    for v in np.vstack([np.tile(ONE, dim // 3), np.eye(dim)]):
        w = projector(0, 0) @ v
        for b in basis:
            w = w - b * (b.conj() @ w)
        if np.linalg.norm(w) > 1e-6:
            basis.append(w / np.linalg.norm(w))
    if not basis:
        return np.zeros((d, 0, dim), complex)
    rows = [np.array(basis)]
    for m in range(1, d):
        part = np.array([projector(m, 0) @ b for b in basis])
        size = np.abs(part[0])
        lead = part[0][np.argmax(size > 0.99 * size.max())]
        rows.append(part * lead.conj() / abs(lead))
    return np.array(rows)


def model_energy(lat, sites, ligands, k):
    """Exchange plus dipole-like pairs, and on-site terms from near ligands."""
    n = len(sites)
    H = np.zeros((3 * n, 3 * n), complex)
    phase = np.exp(TAU * (CELLS @ k))
    for i in range(n):
        for j in range(n):
            r = (CELLS + sites[j] - sites[i]) @ lat
            dist = np.linalg.norm(r, axis=1)
            ok = dist > 1e-9
            unit = r[ok] / dist[ok][:, None]
            w = phase[ok] * np.exp(-DECAY * dist[ok])
            H[3*i:3*i+3, 3*j:3*j+3] = (2 * w.sum() * ONE
                                       - 3 * (unit * w[:, None]).T @ unit)
        for f in ligands:
            r = (NEAR + f - sites[i]) @ lat
            r = r[np.linalg.norm(r, axis=1) < 0.5]
            H[3*i:3*i+3, 3*i:3*i+3] += r.T @ r
    return H


def name_irrep(chi, d, point):
    if point == "D2h":
        return "X+" if chi(MZ) > 0 else "X-"
    if point == "D3h":
        parity = "'" if chi(MZ) > 0 else "''"
    else:
        parity = "g" if chi(-ONE) > 0 else "u"
    if d == 2:
        number = ""
        if point == "D6h":
            number = "1" if chi(rot_z(2)) < 0 else "2"
        return "E" + number + parity
    letter = "A" if chi(rot_z(int(point[1]))) > 0 else "B"
    return letter + ("1" if chi(C2X) > 0 else "2") + parity


def ints(values):
    values = np.array(values)
    assert np.allclose(values, np.rint(values.real), atol=1e-7)
    return " ".join(str(int(x)) for x in np.rint(values.real))


def show(mode):
    assert np.abs(mode.imag).max() < 1e-8
    v = mode.real.reshape(-1, 3)
    v = np.round(v / np.linalg.norm(v, axis=1).max(), 3) + 0.0
    return " ".join("(" + ",".join(f"{x:.3f}" for x in s) + ")" for s in v)


def analyse(title, lat, sites, ligands, group, k, point, classes, expected):
    ops = [(W, t) for W, t in group
           if np.abs(k @ W - k - np.rint(k @ W - k)).max() < 1e-6]
    n, N = len(ops), len(sites)
    carts = np.array([lat.T @ W @ np.linalg.inv(lat.T) for W, _ in ops])
    axial = np.linalg.det(carts)[:, None, None] * carts

    def where(R):
        gap = np.abs(carts - R).max(axis=(1, 2))
        assert gap.min() < 1e-6
        return int(np.argmin(gap))

    perm = np.zeros((n, N, N), complex)
    for g, (W, t) in enumerate(ops):
        for j in range(N):
            i, a = locate(sites, W @ sites[j] + t)
            perm[g, i, j] = np.exp(-TAU * (k @ a))
    gamma = np.array([np.kron(p, a) for p, a in zip(perm, axial)])

    # moments are cross products; the field is moved point by point in space
    u, v = rng.normal(size=(2, 3))
    psi = rng.normal(size=3 * N) + 1j * rng.normal(size=3 * N)
    for g, (W, t) in enumerate(ops):
        assert np.allclose(np.cross(carts[g] @ u, carts[g] @ v),
                           axial[g] @ np.cross(u, v))
        new = gamma[g] @ psi
        for i in range(N):
            for cell in ([0, 0, 0], [1, 0, 2], [-2, 1, 1]):
                cell = np.array(cell)
                source = np.linalg.inv(W) @ (sites[i] + cell - t)
                j, c = locate(sites, source)
                value = axial[g] @ psi[3*j:3*j+3] * np.exp(TAU * (k @ c))
                assert np.allclose(value, new[3*i:3*i+3] * np.exp(TAU * (k @ cell)))

    chi_mag = np.trace(gamma, axis1=1, axis2=2)
    result = {}
    for D in find_irreps(ops, k, where(C2X)):
        chi = np.trace(D, axis1=1, axis2=2)
        label = name_irrep(lambda R: chi[where(R)].real, D.shape[1], point)
        count = (chi.conj() @ chi_mag).real / n
        modes = project_modes(D, gamma)
        assert abs(count - modes.shape[1]) < 1e-8
        if modes.shape[1]:
            assert label not in result
            result[label] = (modes, chi)
    assert {s: m.shape[1] for s, (m, _) in result.items()} == expected

    H = model_energy(lat, sites, ligands, k)
    U = np.vstack([m.reshape(-1, 3 * N) for m, _ in result.values()])
    assert np.allclose(U.conj() @ U.T, np.eye(3 * N), atol=1e-8)
    blocks = [np.kron(np.eye(len(m)), m[0].conj() @ H @ m[0].T)
              for m, _ in result.values()]
    assert np.allclose(U.conj() @ H @ U.T, block_diag(*blocks), atol=1e-7)
    e = np.linalg.eigvalsh(H)
    seen = sorted(len(c) for c in
                  np.split(e, np.flatnonzero(np.diff(e) > 1e-6) + 1))
    assert seen == sorted(len(m) for m, _ in result.values()
                          for _ in range(m.shape[1]))

    terms = " + ".join((str(result[s][0].shape[1]) + " " if
                        result[s][0].shape[1] > 1 else "") + s
                       for s in sorted(result))
    print(f"{title}: |G_k|={n}; {terms}; energy degeneracies {seen}")
    if classes:
        pick = [where(R) for _, R in classes]
        sizes = [len({tuple(np.rint(h @ ops[p][0] @ np.linalg.inv(h))
                            .astype(int).ravel()) for h, _ in ops}) for p in pick]
        print(" classes(size):", " ".join(f"{c[0]}({s})"
                                          for c, s in zip(classes, sizes)))
        print(" chi site:", ints(np.trace(perm, axis1=1, axis2=2)[pick]),
              "| axial:", ints(np.trace(axial, axis1=1, axis2=2)[pick]),
              "| product:", ints(chi_mag[pick]))
        for s in sorted(result):
            modes, chi = result[s]
            print(f" {s} characters:", ints(chi[pick]))
            for copy in range(modes.shape[1]):
                for row in range(len(modes)):
                    print(f"  {s} copy {copy+1} row {row+1}:",
                          show(modes[row, copy]))
    return result, H


def weight(result, label, psi):
    m = result[label][0].reshape(-1, len(psi))
    return np.sum(np.abs(m.conj() @ psi) ** 2) / np.sum(np.abs(psi) ** 2)


# ---------------- MnF2 structure ----------------
c_axis, u_F = 0.65, 0.3
lat = np.diag([1.0, 1.0, c_axis])
Mn = np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
F = np.array([[u_F, u_F, 0], [-u_F, -u_F, 0],
              [0.5 + u_F, 0.5 - u_F, 0.5], [0.5 - u_F, 0.5 + u_F, 0.5]])
group = space_group(lat, [Mn, F])
bare = space_group(lat, [Mn])
assert len(group) == 16 and len(bare) == 32
assert any(np.array_equal(W, np.eye(3)) and np.allclose(t, 0.5) for W, t in bare)
assert not any(np.array_equal(W, np.eye(3)) and np.allclose(t, 0.5)
               for W, t in group)
print(f"MnF2 input: c/a={c_axis}, u={u_F}; operations per cell "
      f"{len(group)}, without F {len(bare)}")
print("modes: Cartesian moments site by site, largest moment = 1")
zero = np.zeros(3)
_, H = analyse("MnF2 k=0", lat, Mn, F, group, zero, "D4h",
               [("E", ONE), ("C4z", rot_z(4)), ("C2z", rot_z(2)), ("C2x", C2X),
                ("C2d", two_fold(45))], {"A2g": 1, "B1g": 1, "Eg": 2})
analyse("MnF2 k=(1/2,0,0)", lat, Mn, F, group, np.array([0.5, 0, 0]), "D2h",
        None, {"X+": 1, "X-": 2})

M = np.hstack([ONE, ONE]) / np.sqrt(2)       # uniform moments along x, y, z
L = np.hstack([ONE, -ONE]) / np.sqrt(2)      # staggered moments along x, y, z
H_bare = model_energy(lat, Mn, [], zero)
with_F, without_F = (M[0] @ H @ L[1]).real, (M[0] @ H_bare @ L[1]).real
along_z = (M[2] @ H @ L[2]).real
assert abs(with_F) > 1e-3 and abs(without_F) < 1e-8 and abs(along_z) < 1e-8
print(f"MnF2 coupling Mx-Ly: {with_F:.4f} with F, {abs(without_F):.4f} without; "
      f"Mz-Lz: {abs(along_z):.4f} (model unit)")

# the sign for exchanging the two Mn sites transforms as qx*qy
q = rng.normal(size=3)
for W, t in group:
    R = lat.T @ W @ np.linalg.inv(lat.T)
    sign = 1 if locate(Mn, W @ Mn[0] + t)[0] == 0 else -1
    assert np.isclose((R @ q)[0] * (R @ q)[1], sign * q[0] * q[1])

HOP_F, HOP_MN, EXCHANGE = 0.05, 0.10, 0.50


def spin_splitting(q):
    """Lower band, spin up minus down; diagonal hops run through F on the bond."""
    h = np.zeros((2, 2), complex)
    for i in range(2):
        for x, y in product((-1, 1), repeat=2):
            bond = np.array([x, y, 0.0])
            for f in F:
                r = (NEAR + f - Mn[i]) @ lat
                detour = (np.linalg.norm(r, axis=1)
                          + np.linalg.norm(bond @ lat - r, axis=1)
                          - np.linalg.norm(bond @ lat))
                h[i, i] += (HOP_F * np.sum(np.abs(detour) < 1e-9)
                            * np.exp(TAU * (q @ bond)))
    h[0, 1] = HOP_MN * sum(np.exp(TAU * (q @ np.array(c)))
                           for c in product((-1, 0), repeat=3))
    h[1, 0] = h[0, 1].conj()
    field = np.diag([EXCHANGE, -EXCHANGE])
    return np.linalg.eigvalsh(h + field)[0] - np.linalg.eigvalsh(h - field)[0]


split = [spin_splitting(np.array(p)) for p in
         ([0.25, 0.25, 0], [-0.25, 0.25, 0], [0, 0.25, 0])]
assert abs(split[0]) > 1e-3 and np.isclose(split[0], -split[1])
assert abs(split[2]) < 1e-9
print(f"band input: hop per F {HOP_F}, Mn1-Mn2 hop {HOP_MN}, "
      f"exchange field {EXCHANGE} (model unit)")
print(f"spin splitting at q=(1/4,1/4,0), (-1/4,1/4,0), (0,1/4,0): "
      f"{split[0]:.4f}, {split[1]:.4f}, {abs(split[2]):.4f}")

# ---------------- kagome layer ----------------
lat = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0], [0, 0, 3.0]])
kag = np.array([[0.5, 0, 0], [0, 0.5, 0], [-0.5, -0.5, 0]])
group = space_group(lat, [kag])
assert len(group) == 24
res, H = analyse("kagome k=0", lat, kag, [], group, zero, "D6h",
                 [("E", ONE), ("C6z", rot_z(6)), ("C3z", rot_z(3)),
                  ("C2z", rot_z(2)), ("C2x", C2X), ("C2y", two_fold(90))],
                 {"A2g": 1, "B1g": 1, "B2g": 1, "E1g": 2, "E2g": 1})
angle = np.radians([0, 120, 240])
all_out = np.column_stack([np.cos(angle), np.sin(angle), 0 * angle]).ravel()
inverse = np.column_stack([np.cos(angle), -np.sin(angle), 0 * angle]).ravel()
all_out, inverse = all_out / np.sqrt(3), inverse / np.sqrt(3)
ferro = np.tile(ONE[0], 3) / np.sqrt(3)
w_out, w_inv = weight(res, "B1g", all_out), weight(res, "E1g", inverse)
c_out, c_inv = (ferro @ H @ all_out).real, (ferro @ H @ inverse).real
assert np.isclose(w_out, 1) and np.isclose(w_inv, 1)
assert abs(c_out) < 1e-8 and abs(c_inv) > 1e-3
print(f"kagome all-out: B1g weight {w_out:.3f}, coupling to Mx {abs(c_out):.4f}")
print(f"kagome inverse-triangular: E1g weight {w_inv:.3f}, "
      f"coupling to Mx {c_inv:.4f}")

k = np.array([1 / 3, 1 / 3, 0])
res, _ = analyse("kagome k=(1/3,1/3,0)", lat, kag, [], group, k, "D3h",
                 [("E", ONE), ("C3z", rot_z(3)), ("C2x", C2X), ("mz", MZ),
                  ("S3z", MZ @ rot_z(3)), ("my", MZ @ C2X)],
                 {"A2'": 1, "E'": 1, "A1''": 1, "A2''": 1, "E''": 2})


def moment(psi, pos):
    j, cell = locate(kag, pos)
    return (psi[3*j:3*j+3] * np.exp(TAU * (k @ cell))).real


spiral = np.tile([1, 1j, 0], 3)
w_spiral = weight(res, "E''", spiral)
triangle = np.array([[0.5, 0, 0], [0.5, 0.5, 0], [1, 0.5, 0]])
sums, lengths = [], []
for x, y in product(range(3), repeat=2):
    for corners in (triangle, -triangle):
        spins = [moment(spiral, p + np.array([x, y, 0])) for p in corners]
        sums.append(np.linalg.norm(sum(spins)))
        lengths += [np.linalg.norm(s) for s in spins]
assert np.isclose(w_spiral, 1) and max(sums) < 1e-9 and np.allclose(lengths, 1)
print(f"root3 x root3 state: E'' weight {w_spiral:.3f}, moments "
      f"{min(lengths):.3f} to {max(lengths):.3f}, largest triangle sum "
      f"{max(sums):.3f}")
single = res["A1''"][0][0, 0]
single = single / np.linalg.norm(single[:3])
wave = [np.linalg.norm(moment(single, kag[0] + np.array([x, 0, 0])))
        for x in range(3)]
assert np.allclose(wave, [1, 0.5, 0.5])
print("A1'' moment lengths, site 1, cells 0, a1, 2a1:",
      ", ".join(f"{x:.3f}" for x in wave))
print("tests ok")
```

It prints:

```
MnF2 input: c/a=0.65, u=0.3; operations per cell 16, without F 32
modes: Cartesian moments site by site, largest moment = 1
MnF2 k=0: |G_k|=16; A2g + B1g + 2 Eg; energy degeneracies [1, 1, 2, 2]
 classes(size): E(1) C4z(2) C2z(1) C2x(2) C2d(2)
 chi site: 2 0 2 0 2 | axial: 3 1 -1 -1 -1 | product: 6 0 -2 0 -2
 A2g characters: 1 1 1 -1 -1
  A2g copy 1 row 1: (0.000,0.000,1.000) (0.000,0.000,1.000)
 B1g characters: 1 -1 1 1 -1
  B1g copy 1 row 1: (0.000,0.000,1.000) (0.000,0.000,-1.000)
 Eg characters: 2 0 -2 0 0
  Eg copy 1 row 1: (1.000,0.000,0.000) (1.000,0.000,0.000)
  Eg copy 1 row 2: (0.000,1.000,0.000) (0.000,1.000,0.000)
  Eg copy 2 row 1: (0.000,1.000,0.000) (0.000,-1.000,0.000)
  Eg copy 2 row 2: (1.000,0.000,0.000) (-1.000,0.000,0.000)
MnF2 k=(1/2,0,0): |G_k|=8; X+ + 2 X-; energy degeneracies [2, 2, 2]
MnF2 coupling Mx-Ly: 0.0200 with F, 0.0000 without; Mz-Lz: 0.0000 (model unit)
band input: hop per F 0.05, Mn1-Mn2 hop 0.1, exchange field 0.5 (model unit)
spin splitting at q=(1/4,1/4,0), (-1/4,1/4,0), (0,1/4,0): 0.3062, -0.3062, 0.0000
kagome k=0: |G_k|=24; A2g + B1g + B2g + 2 E1g + E2g; energy degeneracies [1, 1, 1, 2, 2, 2]
 classes(size): E(1) C6z(2) C3z(2) C2z(1) C2x(3) C2y(3)
 chi site: 3 0 0 3 1 1 | axial: 3 2 0 -1 -1 -1 | product: 9 0 0 -3 -1 -1
 A2g characters: 1 1 1 1 -1 -1
  A2g copy 1 row 1: (0.000,0.000,1.000) (0.000,0.000,1.000) (0.000,0.000,1.000)
 B1g characters: 1 -1 1 -1 1 -1
  B1g copy 1 row 1: (1.000,0.000,0.000) (-0.500,0.866,0.000) (-0.500,-0.866,0.000)
 B2g characters: 1 -1 1 -1 -1 1
  B2g copy 1 row 1: (0.000,1.000,0.000) (-0.866,-0.500,0.000) (0.866,-0.500,0.000)
 E1g characters: 2 1 -1 -2 0 0
  E1g copy 1 row 1: (1.000,0.000,0.000) (1.000,0.000,0.000) (1.000,0.000,0.000)
  E1g copy 1 row 2: (0.000,1.000,0.000) (0.000,1.000,0.000) (0.000,1.000,0.000)
  E1g copy 2 row 1: (1.000,0.000,0.000) (-0.500,-0.866,0.000) (-0.500,0.866,0.000)
  E1g copy 2 row 2: (0.000,-1.000,0.000) (-0.866,0.500,0.000) (0.866,0.500,0.000)
 E2g characters: 2 -1 -1 2 0 0
  E2g copy 1 row 1: (0.000,0.000,0.000) (0.000,0.000,1.000) (0.000,0.000,-1.000)
  E2g copy 1 row 2: (0.000,0.000,1.000) (0.000,0.000,-0.500) (0.000,0.000,-0.500)
kagome all-out: B1g weight 1.000, coupling to Mx 0.0000
kagome inverse-triangular: E1g weight 1.000, coupling to Mx 0.4779
kagome k=(1/3,1/3,0): |G_k|=12; A1'' + A2' + A2'' + E' + 2 E''; energy degeneracies [1, 1, 1, 2, 2, 2]
 classes(size): E(1) C3z(2) C2x(3) mz(1) S3z(2) my(3)
 chi site: 3 0 1 3 0 1 | axial: 3 0 -1 -1 2 -1 | product: 9 0 -1 -3 0 -1
 A1'' characters: 1 1 1 -1 -1 -1
  A1'' copy 1 row 1: (1.000,0.000,0.000) (-0.500,0.866,0.000) (-0.500,-0.866,0.000)
 A2' characters: 1 1 -1 1 1 -1
  A2' copy 1 row 1: (0.000,0.000,1.000) (0.000,0.000,1.000) (0.000,0.000,1.000)
 A2'' characters: 1 1 -1 -1 -1 1
  A2'' copy 1 row 1: (0.000,1.000,0.000) (-0.866,-0.500,0.000) (0.866,-0.500,0.000)
 E' characters: 2 -1 0 2 -1 0
  E' copy 1 row 1: (0.000,0.000,0.000) (0.000,0.000,1.000) (0.000,0.000,-1.000)
  E' copy 1 row 2: (0.000,0.000,1.000) (0.000,0.000,-0.500) (0.000,0.000,-0.500)
 E'' characters: 2 -1 0 -2 1 0
  E'' copy 1 row 1: (1.000,0.000,0.000) (1.000,0.000,0.000) (1.000,0.000,0.000)
  E'' copy 1 row 2: (0.000,1.000,0.000) (0.000,1.000,0.000) (0.000,1.000,0.000)
  E'' copy 2 row 1: (1.000,0.000,0.000) (-0.500,-0.866,0.000) (-0.500,0.866,0.000)
  E'' copy 2 row 2: (0.000,-1.000,0.000) (-0.866,0.500,0.000) (0.866,0.500,0.000)
root3 x root3 state: E'' weight 1.000, moments 1.000 to 1.000, largest triangle sum 0.000
A1'' moment lengths, site 1, cells 0, a1, 2a1: 1.000, 0.500, 0.500
tests ok
```
